# Why a Film with 99 Percent Coverage May Barely Lower Limiting Current: a program that tests the result

```python
"""
Result under test: an electrode covered by an inert film with pinholes carries
    j / j_bare = 1 / (1 + L/delta),   L = d^2/(4a) - C d/(2 pi)
at the diffusion limit, for a << d << delta.
a: pinhole radius, d: square-lattice spacing, delta: diffusion-layer thickness,
eps = pi a^2/d^2: open fraction, C: lattice constant from an integral minus a sum,
L: constriction length (extra diffusion path). Lengths are in micrometres
unless a name says otherwise. The direct solver uses a round cell of equal area.
Concentrations u are relative to the bulk value.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import jn_zeros


def graded_widths(first, length, growth=1.08):
    """Cell widths growing geometrically from 'first' and filling 'length'."""
    count = int(np.ceil(np.log(1 + length * (growth - 1) / first) / np.log(growth)))
    widths = first * growth ** np.arange(count)
    return widths * length / widths.sum()


def solve_cell(a, eps, delta, kinetic_length=0.0, mobility=None):
    """Finite volumes for div(m(u) grad u) = 0; u = 1 on top, no flux on film.

    In the hole, u = 0 or flux = u/kinetic_length, where kinetic_length = D/k.
    Returns mean flux times delta, the field u, and the cell centres r and z.
    """
    b = a / np.sqrt(eps)
    first = 0.002 * min(a, delta)
    dr = np.concatenate([graded_widths(first, a)[::-1], graded_widths(first, b - a)])
    dz = graded_widths(first, delta)
    r_edge = np.concatenate([[0.0], np.cumsum(dr)])
    r = 0.5 * (r_edge[1:] + r_edge[:-1])
    z = np.cumsum(dz) - 0.5 * dz
    area = np.pi * (r_edge[1:] ** 2 - r_edge[:-1] ** 2)
    index = np.arange(r.size * z.size).reshape(r.size, z.size)
    base_r = 2 * np.pi * r_edge[1:-1, None] * dz[None, :] / np.diff(r)[:, None]
    base_z = area[:, None] / np.diff(z)[None, :]
    base_hole = np.where(r < a, area / (dz[0] / 2 + kinetic_length), 0.0)
    base_top = area / (dz[-1] / 2)
    u = np.full(index.shape, 0.5)
    for _ in range(1 if mobility is None else 14):
        m = np.ones_like(u) if mobility is None else mobility(u)
        m_hole = 1.0 if mobility is None else mobility(0.0)
        m_top = 1.0 if mobility is None else mobility(1.0)
        g_r = base_r * 0.5 * (m[1:] + m[:-1])
        g_z = base_z * 0.5 * (m[:, 1:] + m[:, :-1])
        g_hole = base_hole * 0.5 * (m_hole + m[:, 0])
        g_top = base_top * 0.5 * (m_top + m[:, -1])
        diagonal = np.zeros_like(u)
        diagonal[:-1] += g_r
        diagonal[1:] += g_r
        diagonal[:, :-1] += g_z
        diagonal[:, 1:] += g_z
        diagonal[:, 0] += g_hole
        diagonal[:, -1] += g_top
        low = np.concatenate([index[:-1].ravel(), index[:, :-1].ravel()])
        high = np.concatenate([index[1:].ravel(), index[:, 1:].ravel()])
        link = -np.concatenate([g_r.ravel(), g_z.ravel()])
        every = index.ravel()
        matrix = coo_matrix((np.concatenate([link, link, diagonal.ravel()]),
                             (np.concatenate([low, high, every]),
                              np.concatenate([high, low, every])))).tocsc()
        source = np.zeros_like(u)
        source[:, -1] = g_top
        u_new = spsolve(matrix, source.ravel()).reshape(u.shape)
        change = np.max(np.abs(u_new - u))
        u = u_new
    if mobility is not None:
        assert change < 1e-5
    return np.sum(g_hole * u[:, 0]) * delta / (np.pi * b ** 2), u, r, z


# Lattice constant C: integral of 1/r minus lattice sum of 1/R, smooth cutoff
cutoff = 60.0
n = np.arange(-360, 361)
R = np.hypot(n[:, None], n[None, :])
R = R[R > 0]
C = np.pi ** 1.5 * cutoff - np.sum(np.exp(-(R / cutoff) ** 2) / R)


def constriction(a, d):
    return d ** 2 / (4 * a) - C * d / (2 * np.pi)


# Inputs of the copper-plating example (rough typical values)
eps = 0.01
a = 0.020
delta = 50.0
D = 6e-10                # m2/s
copper, acid = 250.0, 1800.0   # mol/m3
film = 0.002             # film thickness
T = 298.15
F = const.physical_constants["Faraday constant"][0]
thermal = const.R * T / F
d = a * np.sqrt(np.pi / eps)
L = constriction(a, d)
ratio = 1 / (1 + L / delta)

# Direct solution for the example: constriction length and ripple decay
ratio_num, u, r, z = solve_cell(a, eps, delta)
L_num = delta * (1 / ratio_num - 1)
assert abs(L_num / L - 1) < 0.01
b = a / np.sqrt(eps)
i1, i2 = np.searchsorted(z, [1.5 * b, 2.5 * b])
ripple = u[-1] - u[0]
decay = np.log(ripple[i1] / ripple[i2]) / (z[i2] - z[i1])
decay_theory = jn_zeros(1, 1)[0] / b
# cells at these heights are about a tenth of the height, hence 5 percent
assert abs(decay / decay_theory - 1) < 0.05
film_conc = u[-1, 0]

# Same coverage, coarser and coarser holes
sweep = []
for radius in (0.02, 0.2, 2.0, 20.0, 200.0):
    spacing = radius * np.sqrt(np.pi / eps)
    direct = solve_cell(radius, eps, delta)[0]
    law = 1 / (1 + constriction(radius, spacing) / delta)
    sweep.append((radius, spacing, direct, law))
    if spacing < delta:
        assert abs(direct / law - 1) < 0.01
assert eps < sweep[-1][2] < 1.5 * eps
assert sweep[-1][3] < 0.5 * sweep[-1][2]   # the law must fail for d >> delta

# Spacings at which the film costs 10 and 50 percent of the current
L_per_d = L / d
d_10 = delta / 9 / L_per_d
d_50 = delta / L_per_d
a_50 = d_50 * np.sqrt(eps / np.pi)
half_direct = solve_cell(a_50, eps, delta)[0]
assert abs(half_direct - 0.5) < 0.005

# Finite kinetics, tested where constriction and diffusion weigh equally
kin_errors = []
for kin in (0.1 * a_50, a_50, 10 * a_50):
    direct = solve_cell(a_50, eps, delta, kinetic_length=kin)[0]
    law = 1 / (1 + (constriction(a_50, d_50) + kin / eps) / delta)
    kin_errors.append(abs(direct / law - 1))
assert max(kin_errors) < 0.05
kin_table = []
for damkohler in (0.1, 10.0, 1e3, 1e5):      # k delta / D
    bare = 1 / (1 + 1 / damkohler)
    covered = 1 / (1 + L / delta + 1 / (eps * damkohler))
    direct = solve_cell(a, eps, delta, kinetic_length=delta / damkohler)[0]
    assert abs(direct / covered - 1) < 0.01
    kin_table.append((damkohler, bare, covered, covered / bare))


# Migration: inert ions follow Boltzmann factors; phi in units of RT/F
def migration(cu, ac):
    def conc(phi):
        return 0.5 * (-ac * np.exp(-phi) + ac * np.exp(phi) + 2 * cu * np.exp(2 * phi))

    def slope(phi):
        return 0.5 * (ac * np.exp(-phi) + ac * np.exp(phi) + 4 * cu * np.exp(2 * phi))
    phi_s = brentq(conc, -5.0, 0.0)

    def mobility(v):
        phi = phi_s * (1 - v)
        return -phi_s * (slope(phi) + 2 * conc(phi)) / cu
    return phi_s, mobility, quad(mobility, 0, 1)[0]


phi_s, _, enhancement = migration(copper, acid)
_, lean_mobility, lean_enhancement = migration(copper, 100.0)
lean_flux = solve_cell(a_50, eps, delta, mobility=lean_mobility)[0]
lean_ratio = lean_flux / lean_enhancement
assert lean_enhancement > 1.2
assert abs(lean_ratio / half_direct - 1) < 0.01

# Periodic Fourier calculation with 64 holes; lengths in units of d
side, grid = 8, 2048
a_rel = a / d
wave = 2 * np.pi * np.fft.fftfreq(grid, d=side / grid)
G = np.hypot(wave[:, None], wave[None, :])
G[0, 0] = 1.0
spectrum = np.sinc(G * a_rel / np.pi) ** 2 / G
spectrum[0, 0] = 0.0
kernel = np.fft.ifft2(spectrum).real * grid ** 2 / side ** 2
G_max = np.pi * grid / side
tail = np.sin(np.pi / 4) / (np.pi ** 2 * a_rel ** 2 * G_max)  # waves beyond grid


def many_hole_length(points):
    diff = (points[:, None, :] - points[None, :, :]) % grid
    response = kernel[diff[..., 0], diff[..., 1]] + tail * np.eye(len(points))
    return side ** 2 / np.linalg.solve(response, np.ones(len(points))).sum()


step = grid // side
regular = np.array([(i * step, j * step) for i in range(side) for j in range(side)])
L_regular = many_hole_length(regular) * d
assert abs(L_regular / L - 1) < 0.005
rng = np.random.default_rng(7)
samples = []
for _ in range(30):
    chosen = []
    while len(chosen) < side ** 2:
        trial = rng.integers(0, grid, 2)
        gaps = [(trial - p + grid // 2) % grid - grid // 2 for p in chosen]
        if all(np.hypot(*g) > 2 * a_rel * step for g in gaps):
            chosen.append(trial)
    samples.append(many_hole_length(np.array(chosen)) * d)
L_random = np.mean(samples)
assert L_regular < L_random < d ** 2 / (4 * a)

# Electrical quantities and remaining neglected effects
j_bare = 2 * F * D * copper / (delta * 1e-6) * 0.1       # mA/cm2
j_film = j_bare * ratio
film_length = film / eps
shear = 100.0                                            # 1/s, rough
peclet = shear * (d * 1e-6) ** 2 / D
charge_sum = 4 * copper + 2 * acid + 4 * copper
debye_nm = 1e9 * np.sqrt(78 * const.epsilon_0 * const.R * T / (F ** 2 * charge_sum))
alpha, exchange = 0.5, 10.0                              # -, mA/cm2 (rough)
k_zero = exchange * 10 / (2 * F * copper)
k_bare = D / (0.01 * delta * 1e-6)
eta_bare = thermal / alpha * np.log(k_bare / k_zero)
eta_film = thermal / alpha * np.log(k_bare / eps / k_zero)

print(f"open fraction eps = {eps:.2f}")
print(f"pinhole radius a = {a*1e3:.0f} nm")
print(f"pinhole spacing d = {d*1e3:.1f} nm")
print(f"diffusion layer delta = {delta:.0f} um")
print(f"delta/d = {delta/d:.0f}")
print(f"diffusivity D = {D:.1e} m2/s")
print(f"copper, acid = {copper/1e3:.2f}, {acid/1e3:.1f} mol/L")
print(f"temperature = {T:.2f} K")
print(f"lattice constant C = {C:.3f}")
print(f"single-hole length d^2/(4a) = {d**2/(4*a):.3f} um")
print(f"neighbour term C d/(2 pi) = {C*d/(2*np.pi):.3f} um")
print(f"constriction length L, formula = {L:.3f} um")
print(f"L, direct solution (round cell) = {L_num:.3f} um")
print(f"L, Fourier, square lattice = {L_regular:.3f} um")
print(f"L/d = {L_per_d:.2f}")
print(f"current ratio, formula = {ratio:.4f}")
print(f"current ratio, direct = {ratio_num:.4f}")
print(f"conc. at film, cell rim / bulk = {film_conc:.4f}")
print(f"ripple decay, direct = {decay:.1f} 1/um")
print(f"ripple decay, round-cell theory = {decay_theory:.1f} 1/um")
print(f"ripple decay, square 2 pi/d = {2*np.pi/d:.1f} 1/um")
print(f"bare limiting current = {j_bare:.1f} mA/cm2")
print(f"covered limiting current = {j_film:.1f} mA/cm2")
print(f"mean current density in holes = {j_film/eps/1e3:.2f} A/cm2")
print(f"spacing for 10 percent loss = {d_10:.2f} um")
print(f"spacing for 50 percent loss = {d_50:.1f} um")
print(f"direct ratio at that spacing = {half_direct:.4f}")
print("a (um), d (um), direct ratio, formula ratio:")
for row in sweep:
    print(f"  {row[0]:g}, {row[1]:.4g}, {row[2]:.4f}, {row[3]:.4f}")
print("k delta/D, bare j/jlim, covered j/jlim, covered/bare:")
for row in kin_table:
    print(f"  {row[0]:g}, {row[1]:.4f}, {row[2]:.5f}, {row[3]:.4f}")
print(f"largest error of kinetic law at three sampled rates = {100*max(kin_errors):.1f} percent")
print(f"L, random holes (mean of 30) = {L_random:.3f} um")
print(f"current ratio, random holes = {1/(1+L_random/delta):.4f}")
print(f"film thickness = {film*1e3:.0f} nm")
print(f"added length, lower bound film/eps = {film_length:.2f} um")
print(f"ratio with film thickness, upper bound = {1/(1+(L+film_length)/delta):.4f}")
print(f"migration factor, both currents = {enhancement:.3f}")
print(f"potential drop in layer = {-phi_s*thermal*1e3:.2f} mV")
print(f"lean-acid test: migration factor = {lean_enhancement:.3f}")
print(f"lean-acid test: current ratio = {lean_ratio:.4f}")
print(f"shear rate (rough) = {shear:.0f} 1/s")
print(f"Peclet number at spacing d = {peclet:.3f}")
print(f"Debye length = {debye_nm:.2f} nm")
print(f"exchange current (rough) = {exchange:.0f} mA/cm2")
print(f"transfer coefficient = {alpha:.1f}")
print(f"overpotential to limit, bare = {eta_bare:.2f} V")
print(f"overpotential to limit, covered, if alpha stayed constant = {eta_film:.2f} V")
print("PASS")
```

Running it gives:

```
open fraction eps = 0.01
pinhole radius a = 20 nm
pinhole spacing d = 354.5 nm
diffusion layer delta = 50 um
delta/d = 141
diffusivity D = 6.0e-10 m2/s
copper, acid = 0.25, 1.8 mol/L
temperature = 298.15 K
lattice constant C = 3.900
single-hole length d^2/(4a) = 1.571 um
neighbour term C d/(2 pi) = 0.220 um
constriction length L, formula = 1.351 um
L, direct solution (round cell) = 1.352 um
L, Fourier, square lattice = 1.351 um
L/d = 3.81
current ratio, formula = 0.9737
current ratio, direct = 0.9737
conc. at film, cell rim / bulk = 0.0278
ripple decay, direct = 19.0 1/um
ripple decay, round-cell theory = 19.2 1/um
ripple decay, square 2 pi/d = 17.7 1/um
bare limiting current = 57.9 mA/cm2
covered limiting current = 56.4 mA/cm2
mean current density in holes = 5.64 A/cm2
spacing for 10 percent loss = 1.46 um
spacing for 50 percent loss = 13.1 um
direct ratio at that spacing = 0.4997
a (um), d (um), direct ratio, formula ratio:
  0.02, 0.3545, 0.9737, 0.9737
  0.2, 3.545, 0.7871, 0.7873
  2, 35.45, 0.2699, 0.2702
  20, 354.5, 0.0383, 0.0357
  200, 3545, 0.0123, 0.0037
k delta/D, bare j/jlim, covered j/jlim, covered/bare:
  0.1, 0.0909, 0.00100, 0.0110
  10, 0.9091, 0.09069, 0.0998
  1000, 0.9990, 0.88730, 0.8882
  100000, 1.0000, 0.97275, 0.9728
largest error of kinetic law at three sampled rates = 2.3 percent
L, random holes (mean of 30) = 1.499 um
current ratio, random holes = 0.9709
film thickness = 2 nm
added length, lower bound film/eps = 0.20 um
ratio with film thickness, upper bound = 0.9699
migration factor, both currents = 1.110
potential drop in layer = 2.85 mV
lean-acid test: migration factor = 1.552
lean-acid test: current ratio = 0.4997
shear rate (rough) = 100 1/s
Peclet number at spacing d = 0.021
Debye length = 0.18 nm
exchange current (rough) = 10 mA/cm2
transfer coefficient = 0.5
overpotential to limit, bare = 0.33 V
overpotential to limit, covered, if alpha stayed constant = 0.56 V
PASS
```
